# Density Ratio in a Double Well with One Heated Barrier Flank: test program

```python
"""Steady density ratio of an overdamped particle in a double well
with one barrier flank heated.

Result under test:
    R = p(right minimum) / p(left minimum)
      = exp[(U2 - U1)/k * (1/Tc - 1/Th)]
U1, U2: energies bounding the hot strip on the left inner flank (eV)
Tc, Th: cold and hot temperatures (K);  k: Boltzmann constant (eV/K)
Potential: U = B (1 - x^2/a^2)^2, B in eV, x and a in nm.
The reference solution is the steady Kramers equation in position and
velocity, expanded in Hermite functions at a reference temperature.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.linalg import solve_banded
from scipy.integrate import quad, cumulative_trapezoid, trapezoid
from scipy import constants as const

k = const.k / const.e
Tc, Th = 300.0, 600.0
U1, U2 = 0.1, 0.2
B, a = 0.25, 50.0
edge_width = 1.0       # nm, tanh width of the strip edges
wall = 68.0            # nm, reflecting walls at -wall and +wall
T_ref = 450.0          # K, reference for the velocity functions


def slope(x, barrier=B):
    return -4 * barrier * x / a**2 * (1 - (x / a)**2)


def flank_position(energy, barrier=B):
    return -a * np.sqrt(1 - np.sqrt(energy / barrier))


def strip_temperature(strips):
    """Temperature function; 1/T is smoothed at the strip edges."""
    def temperature(x):
        hot = 0.0 * x
        for lo, hi in strips:
            hot = hot + 0.5 * (np.tanh((x - lo) / edge_width)
                               - np.tanh((x - hi) / edge_width))
        return 1 / (1 / Tc + (1 / Th - 1 / Tc) * hot)
    return temperature


def kramers_ratio(temperature, barrier=B, relax_length=0.1,
                  thermal_force=0.0, friction_power=0.0, modes=16):
    """Right/left density ratio from the steady Kramers equation.

    relax_length = sqrt(k T_ref/m)/friction rate, in nm.
    thermal_force s adds the force -s k dT/dx.
    Friction varies as (Tc/T)**friction_power.
    Even velocity modes live on nodes, odd modes on midpoints.
    """
    h = 0.2
    count = int(round(2 * wall / h)) + 1
    nodes = np.linspace(-wall, wall, count)
    mids = 0.5 * (nodes[1:] + nodes[:-1])
    diff = sp.diags([-1 / h, 1 / h], [0, 1], shape=(count - 1, count))
    mean = sp.diags([0.5, 0.5], [0, 1], shape=(count - 1, count))
    grids = (nodes, mids)
    derivative = (-diff.T, diff)
    average = (mean.T, mean)
    push, friction, excess = [], [], []
    for x in grids:
        T = temperature(x)
        dT = (temperature(x + 1e-4) - temperature(x - 1e-4)) / 2e-4
        push.append(slope(x, barrier) / (k * T_ref)
                    + thermal_force * dT / T_ref)
        friction.append((Tc / T)**friction_power / relax_length)
        excess.append(T / T_ref - 1)
    blocks = [[None] * modes for _ in range(modes)]
    for n in range(modes):
        s = n % 2
        if n > 0:
            blocks[n][n - 1] = np.sqrt(n) * (
                derivative[s] + sp.diags(push[s]) @ average[s])
            blocks[n][n] = sp.diags(n * friction[s])
        if n + 1 < modes:
            blocks[n][n + 1] = np.sqrt(n + 1) * derivative[s]
        if n > 1:
            blocks[n][n - 2] = sp.diags(
                -np.sqrt(n * (n - 1)) * friction[s] * excess[s])
    matrix = sp.bmat(blocks).tolil()
    left = int(round((wall - a) / h))
    right = int(round((wall + a) / h))
    # The continuity rows sum to zero; one is replaced by a scale.
    matrix[0, :] = 0
    matrix[0, left] = 1
    rhs = np.zeros(matrix.shape[0])
    rhs[0] = 1
    solution = spsolve(matrix.tocsc(), rhs)
    return solution[right] / solution[left]


def passage_time(temperature, direction, diffusion):
    """Mean time from one minimum to the other, constant friction.

    direction +1: left to right; -1: right to left (mirrored axis).
    diffusion is the coefficient at Tc in nm^2/s.
    """
    h = 0.02
    count = int(round((wall + a) / h)) + 1
    x = np.linspace(-wall, a, count)
    theta = temperature(direction * x) / Tc
    drift = slope(x) / (k * Tc)
    upper = theta / h**2 - drift / (2 * h)
    lower = theta / h**2 + drift / (2 * h)
    middle = -2 * theta / h**2
    rhs = np.full(count, -1 / diffusion)
    middle[0], upper[0], rhs[0] = 1, -1, 0
    middle[-1], lower[-1], rhs[-1] = 1, 0, 0
    bands = np.zeros((3, count))
    bands[0, 1:] = upper[:-1]
    bands[1] = middle
    bands[2, :-1] = lower[1:]
    times = solve_banded((1, 1), bands, rhs)
    return times[int(round((wall - a) / h))]


# Closed result and direct solution
ratio = np.exp((U2 - U1) / k * (1 / Tc - 1 / Th))
x1, x2 = flank_position(U1), flank_position(U2)
heated = strip_temperature([(x1, x2)])
direct = kramers_ratio(heated)
assert abs(direct / ratio - 1) < 0.02

# Barrier height, friction profile and thermal force drop out
high = 0.35
high_strip = strip_temperature([(flank_position(U1, high),
                                 flank_position(U2, high))])
direct_high = kramers_ratio(high_strip, barrier=high)
direct_friction = kramers_ratio(heated, friction_power=1.0)
direct_force = kramers_ratio(heated, thermal_force=1.0)
for value in (direct_high, direct_friction, direct_force):
    assert abs(value / ratio - 1) < 0.03

# Controls: both inner flanks heated; only the outer wall heated
both = kramers_ratio(strip_temperature([(x1, x2), (-x2, -x1)]))
outer_edge = -a * np.sqrt(1 + np.sqrt(U1 / B))
outer = kramers_ratio(strip_temperature([(-100.0, outer_edge)]))
assert abs(both - 1) < 0.01 and abs(outer - 1) < 0.01

# Weaker damping: departure from the overdamped result
medium = kramers_ratio(heated, relax_length=0.5)
weak = kramers_ratio(heated, relax_length=2.0)
weak_more = kramers_ratio(heated, relax_length=2.0, modes=24)
assert abs(weak_more / weak - 1) < 0.02
assert abs(weak_more - ratio) > abs(direct - ratio)

# Integrated populations on either side of the barrier top
x = np.linspace(-wall, wall, 27201)
T = heated(x)
exponent = cumulative_trapezoid(slope(x) / (k * T), x, initial=0)
density = np.exp(-exponent) / T
centre = len(x) // 2
population_ratio = (trapezoid(density[centre:], x[centre:])
                    / trapezoid(density[:centre + 1], x[:centre + 1]))
right_share = population_ratio / (1 + population_ratio)

# Sphere in a viscous liquid, SI inputs
radius, mass_density, viscosity = 2e-9, 5000.0, 0.010
mass = 4 / 3 * np.pi * radius**3 * mass_density
D = const.k * Tc / (6 * np.pi * viscosity * radius)
D_nm = D * 1e18
speed = np.sqrt(const.k * Tc / mass)
relaxation_length = D / speed * 1e9
wavelength = const.h / np.sqrt(2 * np.pi * mass * const.k * Tc) * 1e9
assert relaxation_length < 0.1 * edge_width
assert wavelength < 0.01 * (x2 - x1)

# Passage times show which escape is changed by the heating
uniform = strip_temperature([])
time_cold = passage_time(uniform, 1, D_nm)
time_lr = passage_time(heated, 1, D_nm)
time_rl = passage_time(heated, -1, D_nm)
assert abs(time_rl / time_lr / population_ratio - 1) < 0.03
assert time_cold / time_lr > 0.7 * ratio
assert abs(time_rl / time_cold - 1) < 0.3
relaxation_time = 1 / (1 / time_lr + 1 / time_rl)


# Heat conduction to sinks at the minima gives linear ramps
def ramp(position):
    return np.interp(position, [-a, x1, x2, a], [Tc, Th, Th, Tc])


ramp_integral = quad(lambda y: slope(y) / (k * ramp(y)), -a, a,
                     points=[x1, x2], limit=200)[0]
ramp_ratio = np.exp(-ramp_integral)
ramp_direct = kramers_ratio(ramp)
assert abs(ramp_direct / ramp_ratio - 1) < 0.02

tilt = k * Tc * np.log(ratio)
print(f"Cold and hot temperature: {Tc:.0f}, {Th:.0f} K")
print(f"Energy bounds of hot strip: {U1:.2f}, {U2:.2f} eV")
print(f"Barrier height: {B:.2f} eV")
print(f"Minimum distance from barrier top: {a:.0f} nm")
print(f"Boltzmann constant: {k:.6e} eV/K")
print(f"Strip edges: {x1:.2f}, {x2:.2f} nm")
print(f"Strip width: {x2 - x1:.2f} nm")
print(f"Strip cost at Tc: {(U2 - U1) / (k * Tc):.4f} (no unit)")
print(f"Strip cost at Th: {(U2 - U1) / (k * Th):.4f} (no unit)")
print(f"ln R: {np.log(ratio):.4f} (no unit)")
print(f"R, right/left density, formula: {ratio:.4f} (no unit)")
print(f"Inverse ratio, left/right: {1 / ratio:.4f} (no unit)")
print(f"Equivalent energy tilt: {tilt:.4f} eV")
print(f"Edge width in Kramers solution: {edge_width:.1f} nm")
print(f"R, Kramers, relaxation length 0.1 nm: {direct:.4f}")
print(f"R, Kramers, relaxation length 0.5 nm: {medium:.4f}")
print(f"R, Kramers, relaxation length 2.0 nm: {weak_more:.4f}")
print(f"R, Kramers, barrier {high:.2f} eV: {direct_high:.4f}")
print(f"R, Kramers, friction as 1/T: {direct_friction:.4f}")
print(f"R, Kramers, force -k dT/dx added: {direct_force:.4f}")
print(f"R, both inner flanks heated: {both:.4f}")
print(f"R, only outer left wall heated: {outer:.4f}")
print(f"Population ratio right/left: {population_ratio:.4f}")
print(f"Population share on right: {100 * right_share:.2f} %")
print(f"Particle radius: {radius * 1e9:.1f} nm")
print(f"Particle density: {mass_density / 1000:.1f} g/cm3")
print(f"Liquid viscosity: {viscosity * 1000:.1f} mPa s")
print(f"Particle mass: {mass:.3e} kg")
print(f"Diffusion coefficient at Tc: {D * 1e4:.3e} cm2/s")
print(f"Passage time, unheated: {time_cold:.4f} s")
print(f"Passage time left to right, heated: {time_lr:.4f} s")
print(f"Passage time right to left, heated: {time_rl:.4f} s")
print(f"Left escape speed-up: {time_cold / time_lr:.3f} (no unit)")
print(f"Right escape time change: {100*(time_rl/time_cold-1):.2f} %")
print(f"Relaxation time of populations: {relaxation_time:.4f} s")
print(f"Velocity relaxation length: {relaxation_length:.5f} nm")
print(f"Thermal wavelength: {wavelength:.6f} nm")
print(f"R with conduction ramps, integral: {ramp_ratio:.4f}")
print(f"R with conduction ramps, Kramers: {ramp_direct:.4f}")
print(f"Change of R by ramps: {100 * (ramp_ratio/ratio - 1):.2f} %")
print("all good")
```

Running it gives:

```
Cold and hot temperature: 300, 600 K
Energy bounds of hot strip: 0.10, 0.20 eV
Barrier height: 0.25 eV
Minimum distance from barrier top: 50 nm
Boltzmann constant: 8.617333e-05 eV/K
Strip edges: -30.31, -16.25 nm
Strip width: 14.07 nm
Strip cost at Tc: 3.8682 (no unit)
Strip cost at Th: 1.9341 (no unit)
ln R: 1.9341 (no unit)
R, right/left density, formula: 6.9177 (no unit)
Inverse ratio, left/right: 0.1446 (no unit)
Equivalent energy tilt: 0.0500 eV
Edge width in Kramers solution: 1.0 nm
R, Kramers, relaxation length 0.1 nm: 6.9068
R, Kramers, relaxation length 0.5 nm: 6.9334
R, Kramers, relaxation length 2.0 nm: 7.1033
R, Kramers, barrier 0.35 eV: 6.9140
R, Kramers, friction as 1/T: 6.9043
R, Kramers, force -k dT/dx added: 6.8897
R, both inner flanks heated: 1.0000
R, only outer left wall heated: 1.0000
Population ratio right/left: 6.8973
Population share on right: 87.34 %
Particle radius: 2.0 nm
Particle density: 5.0 g/cm3
Liquid viscosity: 10.0 mPa s
Particle mass: 1.676e-22 kg
Diffusion coefficient at Tc: 1.099e-07 cm2/s
Passage time, unheated: 0.4327 s
Passage time left to right, heated: 0.0641 s
Passage time right to left, heated: 0.4422 s
Left escape speed-up: 6.750 (no unit)
Right escape time change: 2.18 %
Relaxation time of populations: 0.0560 s
Velocity relaxation length: 0.00221 nm
Thermal wavelength: 0.000317 nm
R with conduction ramps, integral: 6.5248
R with conduction ramps, Kramers: 6.5314
Change of R by ramps: -5.68 %
all good
```
